# Why dead space lowers excess noise in thin avalanche diodes: a program that tests the result

```python
# Excess noise of an avalanche diode with dead space.
# Result under test: F = 1 + (M-1) <jump^2> / M^2, where M is the mean gain,
# F = <m^2>/M^2, and "jump" is the change of the expected final number of
# pairs at one ionization, averaged over all ionizations.  Dead space lowers
# the jumps, and therefore F, at equal gain and equal ratio of the hot
# ionization rates.  A change of that ratio with field can outweigh this.
# Lengths inside the solver are in units of the region width:
# a, b   = hot ionization rates of electrons, holes, times width
# de, dh = dead spaces of electrons, holes, divided by width
# "hot" = past its dead space, "cold" = newborn or just after ionizing.
import numpy as np
from scipy import constants as const
from scipy.linalg import lu_factor, lu_solve
from scipy.optimize import brentq


def shift_matrix(points, n):
    """Linear interpolation from the uniform grid to the given points."""
    left = np.minimum((points * n).astype(int), n - 1)
    frac = points * n - left
    rows = np.arange(n + 1)
    m = np.zeros((n + 1, n + 1))
    m[rows, left] = 1 - frac
    m[rows, left + 1] = frac
    return m


class Avalanche:
    """Backward equations for one cold (or hot) electron injected at x = 0."""

    def __init__(self, a, b, de, dh, n=240, hot_start=False):
        self.a, self.b, self.de, self.dh = a, b, de, dh
        self.n, self.hot_start = n, hot_start
        x = np.linspace(0, 1, n + 1)
        self.cold_e = shift_matrix(np.minimum(x + de, 1), n)
        self.cold_h = shift_matrix(np.maximum(x - dh, 0), n)
        one = np.eye(n + 1)
        diff = one[1:] - one[:-1]
        s = n + 1
        mat = np.zeros((2 * s, 2 * s))
        mat[:n, :s] = diff + a * self.cell(2 * self.cold_e - one)
        mat[:n, s:] = a * self.cell(self.cold_h)
        mat[n, n] = 1
        mat[s:s + n, s:] = diff - b * self.cell(2 * self.cold_h - one)
        mat[s:s + n, :s] = -b * self.cell(self.cold_e)
        mat[2 * s - 1, s] = 1
        self.lu = lu_factor(mat)
        zero = np.zeros(s)
        self.z_hot, self.y_hot = self.solve(zero, zero, 1.0)
        self.z = self.cold_e @ self.z_hot
        self.y = self.cold_h @ self.y_hot
        self.gain = (self.first(self.z_hot) + 1) / 2

    def cell(self, f):
        """Trapezoidal integral over each grid cell."""
        return (f[:-1] + f[1:]) / (2 * self.n)

    def solve(self, source_e, source_h, edge):
        rhs = np.concatenate([-self.a * self.cell(source_e), [edge],
                              self.b * self.cell(source_h), [edge]])
        u = lu_solve(self.lu, rhs)
        return u[:self.n + 1], u[self.n + 1:]

    def first(self, hot_values):
        """Value for the injected electron."""
        if self.hot_start:
            return hot_values[0]
        return (self.cold_e @ hot_values)[0]

    def noise_from_moments(self):
        z, y = self.z, self.y
        second, _ = self.solve(2 * z**2 + 4 * z * y, 2 * y**2 + 4 * z * y, 1.0)
        z1, z2 = self.first(self.z_hot), self.first(second)
        return (z2 + 2 * z1 + 1) / (z1 + 1)**2

    def event_mean(self, g_e, g_h):
        """Average of g over all ionizations of the avalanche."""
        total, _ = self.solve(g_e, g_h, 0.0)
        return self.first(total) / (self.gain - 1)

    def jump_parts(self):
        """Mean pair value, mean reset cost, rms jump, all divided by gain."""
        pair = (self.z + self.y) / 2
        reset_e = (self.z_hot - self.z) / 2
        reset_h = (self.y_hot - self.y) / 2
        square = self.event_mean((pair - reset_e)**2, (pair - reset_h)**2)
        return (self.event_mean(pair, pair) / self.gain,
                self.event_mean(reset_e, reset_h) / self.gain,
                np.sqrt(square) / self.gain)

    def noise_from_jumps(self):
        return 1 + (self.gain - 1) * self.jump_parts()[2]**2


def mcintyre(k, gain):
    return k * gain + (1 - k) * (2 - 1 / gain)


def match(build, start, target):
    """Raise the parameter from below breakdown until the gain is reached."""
    def gap(s):
        return 1 / build(s).gain - 1 / target
    low = high = start
    while gap(high) > 0:
        low, high = high, high * 1.05
    assert high > start
    root = brentq(gap, low, high, xtol=1e-9)
    return root, build(root)


def simulate(dev, trials, spread, rng):
    """Direct random simulation; spread = relative half-width of dead space."""
    pairs = np.ones(trials)
    owner = np.arange(trials)
    pos = np.zeros(trials)
    electron = np.ones(trials, dtype=bool)
    while owner.size:
        dead = np.where(electron, dev.de, dev.dh)
        dead = dead * (1 + spread * rng.uniform(-1, 1, owner.size))
        path = dead + (rng.exponential(size=owner.size)
                       / np.where(electron, dev.a, dev.b))
        new = pos + np.where(electron, path, -path)
        hit = (new > 0) & (new < 1)
        owner, new, parent = owner[hit], new[hit], electron[hit]
        pairs += np.bincount(owner, minlength=trials)
        owner, pos = np.tile(owner, 3), np.tile(new, 3)
        electron = np.concatenate([np.ones(parent.size, dtype=bool),
                                   np.zeros(parent.size, dtype=bool), parent])
    return pairs.mean(), (pairs**2).mean() / pairs.mean()**2


# Round model parameters, rough regime of GaAs
A_RATE = 4.0e6            # 1/cm
B_E, B_H = 2.2, 2.3       # MV/cm
ETH_E, ETH_H = 2.0, 1.6   # eV
GAIN = 10.0
B_H_UNEQUAL = 3.2         # MV/cm, second set with weakly ionizing holes


def diode(field, width, eth=1.0, b_scale=1.0, b_h=B_H, hot=False, n=240):
    """field in MV/cm, width in nm; 1 MV/cm = 0.1 V/nm."""
    rate = A_RATE * 1e-7 * width
    volts = 0.1 * field * width
    return Avalanche(rate * np.exp(-b_scale * B_E / field),
                     rate * np.exp(-b_scale * b_h / field),
                     eth * ETH_E / volts, eth * ETH_H / volts, n, hot)


def tunnel_current(field, width, gap_ev=1.42, m_e=0.067, m_lh=0.08):
    """Two-band barrier estimate of band-to-band current, A/cm^2."""
    q, hbar = const.e, const.hbar
    mass = const.m_e * m_e * m_lh / (m_e + m_lh)
    gap, force = gap_ev * q, q * field * 1e8
    action = np.pi * np.sqrt(mass) * gap**1.5 / (2 * hbar * force)
    spread = np.pi * hbar * np.sqrt(gap / mass) / (2 * force)
    window = force * width * 1e-9 - gap
    return (q * window * np.exp(-action)
            / (4 * np.pi**2 * hbar * spread) * 1e-4)


# Without dead space the solver must give the known closed forms
for a, k in ((0.9, 1.0), (1.2, 0.6), (2.0, 0.1)):
    dev = Avalanche(a, k * a, 0.0, 0.0)
    closed = (1 / (1 - a) if k == 1
              else (1 - k) / (np.exp(-a * (1 - k)) - k))
    assert abs(dev.gain / closed - 1) < 2e-3
    assert abs(dev.noise_from_moments() / mcintyre(k, dev.gain) - 1) < 2e-3
    assert abs(dev.noise_from_jumps() / mcintyre(k, dev.gain) - 1) < 2e-3

print(f"A = {A_RATE:.1e} /cm, B_e = {B_E} MV/cm, B_h = {B_H} MV/cm")
print(f"thresholds: electron {ETH_E} eV, hole {ETH_H} eV; gain M = {GAIN:.0f}")

# Equal carriers: dead-space fraction varied, alpha*w readjusted to keep the gain
print("Equal carriers (k = 1), M = 10; values divided by M:")
scan = []
for d in (0.0, 0.1, 0.2, 0.3):
    a, dev = match(lambda s: Avalanche(s, s, d, d), 0.5, GAIN)
    pair, reset, rms = dev.jump_parts()
    noise = dev.noise_from_moments()
    assert abs(dev.noise_from_jumps() / noise - 1) < 5e-3
    scan.append((noise, pair, reset, rms))
    print(f" d/w={d:.1f} alpha*w={a:.3f} pair={pair:.3f} "
          f"reset={reset:.3f} rms jump={rms:.3f} F={noise:.2f}")
scan = np.array(scan)
assert np.all(np.diff(scan[:, 0]) < 0) and np.all(np.diff(scan[:, 3]) < 0)
assert np.all(scan[1:, 1] < 0.999) and np.all(scan[1:, 2] > 0.001)

# Diodes of four widths at equal gain
widths = (1000, 500, 200, 100)
table, devices = [], []
for w in widths:
    field, dev = match(lambda s: diode(s, w), 0.25, GAIN)
    k = dev.b / dev.a
    noise = dev.noise_from_moments()
    assert abs(dev.noise_from_jumps() / noise - 1) < 5e-3
    local = mcintyre(k, GAIN)
    k_fit = (noise - 2 + 1 / GAIN) / (GAIN - 2 + 1 / GAIN)
    pair, reset, rms = dev.jump_parts()
    table.append((field, 0.1 * field * w, k, dev.de, noise, local))
    devices.append(dev)
    print(f"w = {w} nm: field {field:.3f} MV/cm, voltage "
          f"{0.1 * field * w:.2f} V, k = {k:.3f}")
    print(f"  1/alpha {w / dev.a:.1f} nm, d_e {dev.de * w:.1f} nm, "
          f"d_h {dev.dh * w:.1f} nm, d_e/w {dev.de:.3f}, d_h/w {dev.dh:.3f}")
    print(f"  pair/M {pair:.3f}, reset/M {reset:.3f}, rms jump/M {rms:.3f}")
    print(f"  F = {noise:.2f}, McIntyre at same k {local:.2f}, "
          f"k fitted to F {k_fit:.3f}")
table = np.array(table)
trend = np.diff(table, axis=0)
assert np.all(trend[:, 0] > 0) and np.all(trend[:, 1] < 0)
assert np.all(trend[:, 2] > 0) and np.all(trend[:, 3] > 0)
assert np.all(trend[:, 4] < 0) and np.all(trend[:, 5] > 0)

# Finer grid and direct simulation for the thinnest diode
thin, thin_field, thin_noise = devices[-1], table[-1, 0], table[-1, 4]
fine = diode(thin_field, 100, n=480)
assert abs(fine.gain / thin.gain - 1) < 0.01
assert abs(fine.noise_from_moments() / thin_noise - 1) < 0.01
rng = np.random.default_rng(12)
mc_gain, mc_noise = simulate(thin, 200000, 0.0, rng)
# sampling error is about 0.5 % for the gain and 1 % for F
assert abs(mc_gain / GAIN - 1) < 0.025
assert abs(mc_noise / thin_noise - 1) < 0.05
print(f"100 nm, simulated avalanches: M = {mc_gain:.2f}, F = {mc_noise:.2f}")

for target in (5.0, 20.0):
    _, dev = match(lambda s: diode(s, 100), 0.25, target)
    print(f"100 nm at M = {target:.0f}: F = {dev.noise_from_moments():.2f}, "
          f"McIntyre at same k {mcintyre(dev.b / dev.a, target):.2f}")

print(f"Unequal carriers, B_h = {B_H_UNEQUAL} MV/cm, M = 10:")
for w in (1000, 100):
    field, dev = match(lambda s: diode(s, w, b_h=B_H_UNEQUAL), 0.25, GAIN)
    k = dev.b / dev.a
    print(f"  w = {w} nm: field {field:.3f} MV/cm, k = {k:.3f}, "
          f"F = {dev.noise_from_moments():.2f}, McIntyre {mcintyre(k, GAIN):.2f}")

print("Neglected effects, 100 nm diode:")
soft_gain, soft_noise = simulate(thin, 200000, 0.4, rng)
_, hard = match(lambda s: diode(s, 100), 0.25, soft_gain)
print(f"  dead space spread +-40 %: M = {soft_gain:.2f}, F = {soft_noise:.2f}")
print(f"  sharp dead space at that M: F = {hard.noise_from_moments():.2f}")
for label, options in (("thresholds -20 %", {"eth": 0.8}),
                       ("thresholds +20 %", {"eth": 1.2}),
                       ("electron injected hot", {"hot": True}),
                       ("B_e and B_h +5 %", {"b_scale": 1.05})):
    field, dev = match(lambda s: diode(s, 100, **options), 0.25, GAIN)
    print(f"  {label}, M = 10: field {field:.3f} MV/cm, "
          f"F = {dev.noise_from_moments():.2f}")
doping, permittivity = 2e18, 12.9   # 1/cm^3, relative
depth = (permittivity * const.epsilon_0 * thin_field * 1e8
         / (const.e * doping * 1e6))
print(f"  contact doping {doping:.0e} /cm3, rel. permittivity {permittivity}: "
      f"field enters {depth * 1e9:.1f} nm")
print(f"  voltage in each contact {thin_field * 1e8 * depth / 2:.2f} V")
print("  tunnelling: gap 1.42 eV, masses 0.067 and 0.08 electron masses")
for w, row in zip(widths[2:], table[2:]):
    print(f"  tunnel current before gain, {w} nm: "
          f"{tunnel_current(row[0], w):.1e} A/cm2")
print("all good")
```

Output:

```
A = 4.0e+06 /cm, B_e = 2.2 MV/cm, B_h = 2.3 MV/cm
thresholds: electron 2.0 eV, hole 1.6 eV; gain M = 10
Equal carriers (k = 1), M = 10; values divided by M:
 d/w=0.0 alpha*w=0.900 pair=1.000 reset=-0.000 rms jump=1.000 F=10.00
 d/w=0.1 alpha*w=1.219 pair=0.918 reset=0.091 rms jump=0.829 F=7.18
 d/w=0.2 alpha*w=1.745 pair=0.856 reset=0.186 rms jump=0.680 F=5.16
 d/w=0.3 alpha*w=2.684 pair=0.818 reset=0.294 rms jump=0.564 F=3.86
w = 1000 nm: field 0.377 MV/cm, voltage 37.68 V, k = 0.767
  1/alpha 858.0 nm, d_e 53.1 nm, d_h 42.5 nm, d_e/w 0.053, d_h/w 0.042
  pair/M 0.866, reset/M 0.040, rms jump/M 0.828
  F = 7.17, McIntyre at same k 8.11, k fitted to F 0.650
w = 500 nm: field 0.436 MV/cm, voltage 21.78 V, k = 0.795
  1/alpha 390.0 nm, d_e 45.9 nm, d_h 36.7 nm, d_e/w 0.092, d_h/w 0.073
  pair/M 0.865, reset/M 0.071, rms jump/M 0.796
  F = 6.70, McIntyre at same k 8.34, k fitted to F 0.592
w = 200 nm: field 0.565 MV/cm, voltage 11.30 V, k = 0.838
  1/alpha 122.6 nm, d_e 35.4 nm, d_h 28.3 nm, d_e/w 0.177, d_h/w 0.142
  pair/M 0.855, reset/M 0.145, rms jump/M 0.716
  F = 5.61, McIntyre at same k 8.69, k fitted to F 0.458
w = 100 nm: field 0.756 MV/cm, voltage 7.56 V, k = 0.876
  1/alpha 45.9 nm, d_e 26.4 nm, d_h 21.2 nm, d_e/w 0.264, d_h/w 0.212
  pair/M 0.844, reset/M 0.230, rms jump/M 0.633
  F = 4.61, McIntyre at same k 9.00, k fitted to F 0.334
100 nm, simulated avalanches: M = 9.99, F = 4.61
100 nm at M = 5: F = 2.68, McIntyre at same k 4.59
100 nm at M = 20: F = 8.45, McIntyre at same k 17.81
Unequal carriers, B_h = 3.2 MV/cm, M = 10:
  w = 1000 nm: field 0.425 MV/cm, k = 0.095, F = 2.40, McIntyre 2.67
  w = 100 nm: field 0.865 MV/cm, k = 0.315, F = 3.19, McIntyre 4.45
Neglected effects, 100 nm diode:
  dead space spread +-40 %: M = 10.54, F = 4.94
  sharp dead space at that M: F = 4.82
  thresholds -20 %, M = 10: field 0.719 MV/cm, F = 5.10
  thresholds +20 %, M = 10: field 0.795 MV/cm, F = 4.21
  electron injected hot, M = 10: field 0.745 MV/cm, F = 3.09
  B_e and B_h +5 %, M = 10: field 0.784 MV/cm, F = 4.71
  contact doping 2e+18 /cm3, rel. permittivity 12.9: field enters 27.0 nm
  voltage in each contact 1.02 V
  tunnelling: gap 1.42 eV, masses 0.067 and 0.08 electron masses
  tunnel current before gain, 200 nm: 9.5e-07 A/cm2
  tunnel current before gain, 100 nm: 2.9e-03 A/cm2
all good
```
